# Exciton-polaritons in a GaAs-type microcavity: mass, lifetime and degeneracy density: a program that tests the result

```python
# Result under test: for H = [[EX, W/2], [W/2, EC]] the lower polariton has
# exciton weight (1+d/S)/2 and photon weight (1-d/S)/2, S = sqrt(d^2+W^2);
# its inverse mass and decay rate are averages with these weights, and its
# degeneracy density per spin state is m*kB*T/(2*pi*hbar^2).
# d: photon minus exciton energy at k=0; W: full resonant splitting.
# Energies are in meV, lengths in micrometres, times in ps, masses in m_e.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

mev = const.e * 1e-3
kinetic = const.hbar**2 / (2 * const.m_e) / mev * 1e12   # meV um^2
hbar_c = const.hbar * const.c / mev * 1e6                 # meV um
hbar_ps = const.hbar / mev * 1e12                         # meV ps
rest_energy = const.m_e * const.c**2 / mev                # meV

exciton_energy = 1600.0
splitting = 10.0
index = 3.5
exciton_mass = 0.3
photon_life = 5.0
exciton_life = 500.0
temperature = 10.0
kt = const.k * temperature / mev
gamma_c = hbar_ps / photon_life
gamma_x = hbar_ps / exciton_life
detunings = [-10.0, -5.0, 0.0, 5.0, 10.0]


def matrices(k, detuning):
    """Hamiltonians with energies measured from the k=0 exciton."""
    k = np.atleast_1d(k)
    photon0 = exciton_energy + detuning
    h = np.zeros((len(k), 2, 2))
    h[:, 0, 0] = kinetic * k**2 / exciton_mass
    h[:, 1, 1] = np.sqrt(photon0**2 + (hbar_c*k/index)**2) - exciton_energy
    h[:, 0, 1] = h[:, 1, 0] = splitting / 2
    return h


def lower_energy(k, detuning):
    return np.linalg.eigvalsh(matrices(k, detuning))[:, 0]


def wavelength_squared(mass):
    return 4 * np.pi * kinetic / (mass * kt)


log_k2 = np.linspace(-18.0, 14.5, 8001)
k2_grid = np.exp(log_k2)
fugacity = 1 - np.exp(-1)


def bose_density(excitation):
    """Integrate the Bose distribution over the two-dimensional k plane."""
    x = np.minimum(excitation / kt, 600.0)
    integrand = k2_grid / (np.exp(x) / fugacity - 1) / (4 * np.pi)
    return np.sum((integrand[1:] + integrand[:-1]) / 2 * np.diff(log_k2))


rows = []
loss_errors = []
reservoir_errors = []
for d in detunings:
    s = np.hypot(d, splitting)
    x2 = (1 + d / s) / 2
    c2 = (1 - d / s) / 2
    energy = (d - s) / 2
    depth = -energy

    # Diagonalization against the closed energies and coefficients.
    values, vectors = np.linalg.eigh(matrices(0.0, d)[0])
    assert np.allclose(values, [(d - s)/2, (d + s)/2], atol=1e-10)
    assert np.allclose(vectors[:, 0]**2, [x2, c2], atol=1e-10)
    assert abs(vectors[0, 0]*vectors[1, 0] + splitting/(2*s)) < 1e-10

    # Curvature of the diagonalized dispersion against the averaged mass.
    photon_mass = index**2 * (exciton_energy + d) / rest_energy
    mass = 1 / (x2 / exciton_mass + c2 / photon_mass)
    step = 0.05
    e0 = lower_energy(0.0, d)[0]
    coarse = (lower_energy(step, d)[0] - e0) / step**2
    fine = (lower_energy(step/2, d)[0] - e0) / (step/2)**2
    numerical_mass = kinetic / ((4*fine - coarse) / 3)
    assert abs(numerical_mass / mass - 1) < 1e-6

    # Complex eigenvalue against the first-order decay rate.
    gamma = x2 * gamma_x + c2 * gamma_c
    lossy = matrices(0.0, d)[0] - 0.5j * np.diag([gamma_x, gamma_c])
    roots = np.linalg.eigvals(lossy)
    exact_gamma = -2 * roots[np.argmin(roots.real)].imag
    loss_errors.append(abs(gamma / exact_gamma - 1))
    life = hbar_ps / gamma

    # Quadrature in a parabolic band, then over the full lower branch.
    trap_density = 1 / wavelength_squared(mass)
    parabolic = bose_density(kinetic * k2_grid / mass)
    assert abs(parabolic / trap_density - 1) < 1e-4
    full = bose_density(lower_energy(np.sqrt(k2_grid), d) - e0)
    reservoir = (-np.log1p(-fugacity*np.exp(-depth/kt))
                 / wavelength_squared(exciton_mass))
    reservoir_errors.append(abs((trap_density + reservoir) / full - 1))
    rows.append((d, x2, c2, energy, photon_mass, mass, gamma, life,
                 depth, trap_density, reservoir, full))

assert max(loss_errors) < 1e-4   # neglected relative term is of order (g/W)^2
# The two-part estimate omits the bending of the trap away from a parabola
# and the downward shift that the coupling gives to states outside the trap.
assert max(reservoir_errors) < 0.15
table = np.array(rows)
assert np.all(np.diff(table[:, 5]) > 0)
assert np.all(np.diff(table[:, 7]) > 0)
assert np.all(np.diff(table[:, 11] / table[:, 9]) > 0)
assert table[0, 11] / table[0, 9] < 1.1
assert table[2, 11] / table[2, 9] > 2

# Unequal losses reduce and finally close the resonant energy splitting.
for ratio in (0.6, 1.2):
    g = ratio * splitting
    lossy = np.array([[0, splitting/2], [splitting/2, -1j*g]])
    gap = np.ptp(np.linalg.eigvals(lossy).real)
    expected = np.sqrt(max(splitting**2 - g**2, 0))
    assert abs(gap - expected) < 1e-7

# Explicit mode sum in a periodic square box, 20 thermal wavelengths wide.
box = 20
n = np.arange(-80, 81)
mode_energy = np.pi * (n[:, None]**2 + n[None, :]**2) / box**2
occupations = []
for phase_density, expected in ((1.0, np.e - 1), (np.log(2), 1.0)):
    def excess(z):
        return np.sum(1/(np.exp(mode_energy)/z - 1))/box**2 - phase_density
    z_box = brentq(excess, 0.01, 0.99, xtol=1e-13)
    occupation = z_box / (1 - z_box)
    assert abs(occupation - expected) < 1e-6
    occupations.append(occupation)

print(f"Exciton energy: {exciton_energy:.0f} meV")
print(f"Full resonant splitting: {splitting:.1f} meV")
print(f"Splitting / exciton energy: {splitting/exciton_energy:.5f}")
print(f"Cavity index: {index:.1f}")
print(f"Exciton mass: {exciton_mass:.1f} m_e")
print(f"Photon, exciton lifetimes: {photon_life:.0f}, {exciton_life:.0f} ps")
print(f"Photon, exciton loss widths: {gamma_c:.5f}, {gamma_x:.6f} meV")
print(f"Temperature: {temperature:.0f} K; kB*T: {kt:.4f} meV")
print("Detuning/meV  |X|^2  |C|^2  (E_LP-E_X)/meV")
for r in rows:
    print(f"{r[0]:6.1f} {r[1]:8.4f} {r[2]:8.4f} {r[3]:9.4f}")
print("Detuning/meV  m_C/(1e-5 m_e)  m_LP/(1e-5 m_e)  lifetime/ps")
for r in rows:
    print(f"{r[0]:6.1f} {r[4]*1e5:9.4f} {r[5]*1e5:9.4f} {r[7]:9.3f}")
print("Densities below are per spin state, in um^-2")
print("Detuning/meV  depth/meV  n_d  reservoir estimate  full integral")
for r in rows:
    print(f"{r[0]:6.1f} {r[8]:8.4f} {r[9]:9.5f} {r[10]:10.5f} {r[11]:10.5f}")
print("Detuning/meV  full density / n_d")
for r in rows:
    print(f"{r[0]:6.1f} {r[11]/r[9]:10.3f}")
resonant = rows[2]
print(f"Resonant loss width: {resonant[6]:.5f} meV")
print(f"Resonant thermal wavelength: {1/np.sqrt(resonant[9]):.3f} um")
print(f"Resonant depth / kB*T: {resonant[8]/kt:.3f}")
print(f"Resonant Boltzmann factor: {np.exp(-resonant[8]/kt):.5f}")
print(f"Exciton / resonant polariton mass: {exciton_mass/resonant[5]:.1f}")
print(f"Resonant n_d, one spin: {resonant[9]*1e8:.3e} cm^-2")
print(f"Resonant n_d, two spins: {2*resonant[9]:.4f} um^-2")
print(f"Resonant n_d, two spins: {2*resonant[9]*1e8:.3e} cm^-2")
print(f"Fugacity at n*lambda^2=1: {fugacity:.5f}")
print(f"k=0 occupation at n*lambda^2=1: {occupations[0]:.5f}")
print(f"k=0 occupation at n*lambda^2=ln(2): {occupations[1]:.5f}")
print(f"Largest relative lifetime-formula error: {max(loss_errors):.2e}")
print(f"Largest error of n_d + reservoir estimate: {100*max(reservoir_errors):.2f} %")
print("success")
```

Printed output:

```
Exciton energy: 1600 meV
Full resonant splitting: 10.0 meV
Splitting / exciton energy: 0.00625
Cavity index: 3.5
Exciton mass: 0.3 m_e
Photon, exciton lifetimes: 5, 500 ps
Photon, exciton loss widths: 0.13164, 0.001316 meV
Temperature: 10 K; kB*T: 0.8617 meV
Detuning/meV  |X|^2  |C|^2  (E_LP-E_X)/meV
 -10.0   0.1464   0.8536  -12.0711
  -5.0   0.2764   0.7236   -8.0902
   0.0   0.5000   0.5000   -5.0000
   5.0   0.7236   0.2764   -3.0902
  10.0   0.8536   0.1464   -2.0711
Detuning/meV  m_C/(1e-5 m_e)  m_LP/(1e-5 m_e)  lifetime/ps
 -10.0    3.8117    4.4655     5.848
  -5.0    3.8236    5.2839     6.884
   0.0    3.8356    7.6703     9.901
   5.0    3.8476   13.9161    17.629
  10.0    3.8596   26.3352    32.262
Densities below are per spin state, in um^-2
Detuning/meV  depth/meV  n_d  reservoir estimate  full integral
 -10.0  12.0711   0.08037    0.00028    0.08238
  -5.0   8.0902   0.09510    0.02857    0.13128
   0.0   5.0000   0.13805    1.03202    1.23431
   5.0   3.0902   0.25047    9.54148   10.17462
  10.0   2.0711   0.47400   31.77645   33.34355
Detuning/meV  full density / n_d
 -10.0      1.025
  -5.0      1.380
   0.0      8.941
   5.0     40.622
  10.0     70.345
Resonant loss width: 0.06648 meV
Resonant thermal wavelength: 2.691 um
Resonant depth / kB*T: 5.802
Resonant Boltzmann factor: 0.00302
Exciton / resonant polariton mass: 3911.2
Resonant n_d, one spin: 1.381e+07 cm^-2
Resonant n_d, two spins: 0.2761 um^-2
Resonant n_d, two spins: 2.761e+07 cm^-2
Fugacity at n*lambda^2=1: 0.63212
k=0 occupation at n*lambda^2=1: 1.71828
k=0 occupation at n*lambda^2=ln(2): 1.00000
Largest relative lifetime-formula error: 1.20e-05
Largest error of n_d + reservoir estimate: 5.80 %
success
```
